**Reduced-gradient discs for uncoupled, repelling and attracting atoms**

The program shows that a low reduced-gradient surface between two atoms does not measure dispersion. Here s = |∇ρ|/(2(3π²)^{1/3}ρ^{4/3}), ρ is the electron density, R is the distance between the cores, and the surface is drawn at s = 0.5. The model is a pair of one-electron atoms with parallel spins and Gaussian-smeared cores, treated by Hartree-Fock and by full configuration interaction (CI) in a finite Gaussian basis. The program asserts that the Hartree-Fock interaction is repulsive at all sampled distances, that the CI interaction is attractive at its sampled minimum, and that the summed-atom, Hartree-Fock and CI densities all have a saddle there with surfaces of nearly equal size. It also asserts the midpoint curvature formulas, the semi-axes of the small-s ellipsoid across and along the axis, the Pauli depletion factor 1/(1+S) for orbital overlap S, and the agreement of C₆ from the atomic spectrum with C₆ from the long-range correlation energy. At R = 9 bohr the output gives surface radii of 0.673, 0.664 and 0.667 bohr for the summed, Hartree-Fock and CI densities. The Hartree-Fock and CI interaction energies at that distance are +71 and −56 microhartree in this basis, while uncoupled atoms with the summed density have zero interaction energy. The CI energies are not converged in the basis: larger bases give −65 to −71 microhartree at 9 bohr, and the small positive CI value at 8 bohr becomes negative.

## Numerical verification

```python
"""
Result under test: a low reduced-gradient surface between two atoms does not
measure dispersion.  It is present for the promolecular density (no
interaction) and the Hartree-Fock density (repulsion), almost unchanged from
the full-CI density (attraction).

Model: two atoms, one electron each, parallel spins, smeared cores of charge
+1 with electron potential -erf(r/b)/r.  Hartree atomic units throughout.
  rho  electron density          s   |grad rho|/(2(3 pi^2)^(1/3) rho^(4/3))
  R    distance of the cores     s0  value of s on the surface
  lam  density curvature at the midpoint (perp: across, z: along the axis)
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal, block_diag
from scipy.special import erf
from pyscf import gto, df

CORE_WIDTH = 1.0
CORE_EXPONENT = 1.0 / CORE_WIDTH**2
S0 = 0.5
GRADIENT_FACTOR = 2.0 * (3.0 * np.pi**2) ** (1.0 / 3.0)
SHELLS = ([[0, [a, 1.0]] for a in (3.0, 1.4, 0.64, 0.29, 0.13, 0.06, 0.028)]
          + [[1, [a, 1.0]] for a in (0.5, 0.17, 0.06)]
          + [[2, [0.15, 1.0]]])


def basis_container(positions):
    """The label H only places basis functions; its point nucleus is unused."""
    return gto.M(atom=[["H", (0.0, 0.0, z)] for z in positions],
                 basis={"H": SHELLS}, unit="Bohr",
                 spin=len(positions) % 2, verbose=0)


def core_attraction(mol, z):
    charge = gto.fakemol_for_charges(np.array([[0.0, 0.0, z]]),
                                     expnt=CORE_EXPONENT)
    integrals = df.incore.aux_e2(mol, charge, intor="int3c2e", aosym="s1")
    return -integrals.reshape(mol.nao, mol.nao)


def orthonormal_basis(overlap):
    values, vectors = np.linalg.eigh(overlap)
    keep = values > 1e-7
    return vectors[:, keep] / np.sqrt(values[keep])


def density_data(mol, P, points):
    """Density, reduced gradient, and curvatures along x and z."""
    ao = mol.eval_gto("GTOval_sph_deriv2", np.asarray(points, dtype=float))
    Pao = ao[0] @ P
    rho = np.sum(Pao * ao[0], axis=1)
    grad = np.array([2 * np.sum(Pao * ao[k], axis=1) for k in (1, 2, 3)])
    s = np.linalg.norm(grad, axis=0) / (GRADIENT_FACTOR * rho ** (4 / 3))
    xx = 2 * np.sum(Pao * ao[4] + (ao[1] @ P) * ao[1], axis=1)
    zz = 2 * np.sum(Pao * ao[9] + (ao[3] @ P) * ao[3], axis=1)
    return rho, s, xx, zz


def surface_distance(mol, P, R, direction, level):
    """First distance from the midpoint at which s reaches the level."""
    t = np.linspace(0.0, 4.0, 4001)
    points = np.array([0.0, 0.0, R / 2]) + t[:, None] * np.array(direction)
    s = density_data(mol, P, points)[1]
    above = np.flatnonzero(s > level)
    assert len(above) > 0 and above[0] > 0
    k = above[0]
    return t[k - 1] + (level - s[k - 1]) * (t[k] - t[k - 1]) / (s[k] - s[k - 1])


def solve_pair(R):
    mol = basis_container([0.0, R])
    S = mol.intor("int1e_ovlp")
    X = orthonormal_basis(S)
    n = X.shape[1]
    kinetic = mol.intor("int1e_kin")
    VA, VB = core_attraction(mol, 0.0), core_attraction(mol, R)
    h = X.T @ (kinetic + VA + VB) @ X
    atom_energy = np.linalg.eigvalsh(X.T @ (kinetic + VA) @ X)[0]
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e", aosym="s1"),
                    X, X, X, X, optimize=True)
    core_repulsion = erf(np.sqrt(CORE_EXPONENT / 2) * R) / R

    # Hartree-Fock determinant with two parallel-spin electrons
    orbitals = np.linalg.eigh(h)[1][:, :2]
    D = orbitals @ orbitals.T
    converged = False
    for _ in range(300):
        J = np.einsum("ijkl,kl->ij", eri, D)
        K = np.einsum("ikjl,kl->ij", eri, D)
        F = h + J - K
        orbitals = np.linalg.eigh(F)[1][:, :2]
        new_D = orbitals @ orbitals.T
        change = np.max(np.abs(new_D - D))
        D = new_D
        if change < 1e-10:
            converged = True
            break
    assert converged
    J = np.einsum("ijkl,kl->ij", eri, D)
    K = np.einsum("ikjl,kl->ij", eri, D)
    E_hf = np.sum(D * h) + 0.5 * np.sum(D * (J - K)) + core_repulsion

    # Full CI: all antisymmetric two-electron spatial functions
    one = np.eye(n)
    G = (eri.transpose(0, 2, 1, 3) + np.einsum("ik,jl->ijkl", h, one)
         + np.einsum("ik,jl->ijkl", one, h))
    A = G - G.transpose(0, 1, 3, 2)
    I, J2 = np.triu_indices(n, 1)
    H = A[I, J2][:, I, J2]
    value, vector = eigh(H, subset_by_index=[0, 0])
    C = np.zeros((n, n))
    C[I, J2] = vector[:, 0] / np.sqrt(2)
    C -= C.T
    return {"mol": mol, "S": S, "hf": E_hf - 2 * atom_energy,
            "ci": value[0] + core_repulsion - 2 * atom_energy,
            "corr": value[0] + core_repulsion - E_hf,
            "P_hf": X @ D @ X.T, "P_ci": X @ (2 * C @ C.T) @ X.T}


# Free atom: Gaussian basis against a radial finite-difference solution
atom = basis_container([0.0])
Xa = orthonormal_basis(atom.intor("int1e_ovlp"))
ha = Xa.T @ (atom.intor("int1e_kin") + core_attraction(atom, 0.0)) @ Xa
levels, rotation = np.linalg.eigh(ha)
atomic_orbitals = Xa @ rotation
ground = atomic_orbitals[:, 0]
P_atom = np.outer(ground, ground)
step = 0.01
r = step * np.arange(1, 3000)
radial_E, u = eigh_tridiagonal(1 / step**2 - erf(r / CORE_WIDTH) / r,
                               -0.5 / step**2 * np.ones(len(r) - 1),
                               select="i", select_range=(0, 0))
radial_rho = u[:, 0] ** 2 / step / (4 * np.pi * r**2)
assert abs(levels[0] - radial_E[0]) < 1e-3

# Dispersion coefficient from the atomic spectrum
z_matrix = atom.intor("int1e_r", comp=3)[2]
strength = (ground @ z_matrix @ atomic_orbitals[:, 1:]) ** 2
omega = levels[1:] - levels[0]
C6 = 6 * np.sum(np.outer(strength, strength) / (omega[:, None] + omega))

# The same coefficient from the pair: remove the R^-8 term with two distances
far = {R: -solve_pair(R)["corr"] * R**6 for R in (20.0, 30.0)}
C6_pair = (900 * far[30.0] - 400 * far[20.0]) / 500
assert abs(C6_pair / C6 - 1) < 0.03

# Interaction curves and surface radii
distances = [float(R) for R in range(6, 14)]
pairs = [solve_pair(R) for R in distances]
P_pro = block_diag(P_atom, P_atom)
across, along = (1.0, 0.0, 0.0), (0.0, 0.0, 1.0)
for R, pair in zip(distances, pairs):
    pair["radius"] = surface_distance(pair["mol"], pair["P_ci"], R, across, S0)
    pair["rho_mid"] = density_data(pair["mol"], pair["P_ci"],
                                   [[0, 0, R / 2]])[0][0]
best = int(np.argmin([pair["ci"] for pair in pairs]))
R, pair = distances[best], pairs[best]
mol = pair["mol"]
assert 0 < best < len(pairs) - 1
assert all(p["hf"] > 0 for p in pairs)
assert all(p["corr"] < 0 for p in pairs)
assert pair["ci"] < 0 < pairs[0]["ci"]
assert pairs[0]["radius"] > pair["radius"]

# Three densities at the CI minimum of the sampled distances
results = {}
for name, P in (("promolecule", P_pro), ("Hartree-Fock", pair["P_hf"]),
                ("full CI", pair["P_ci"])):
    assert abs(np.sum(P * pair["S"]) - 2) < 1e-7
    rho, s, xx, zz = [q[0] for q in density_data(mol, P, [[0, 0, R / 2]])]
    assert s < 1e-4 and xx < 0 < zz
    for direction, curvature in ((across, xx), (along, zz)):
        small = 0.05
        predicted = small * GRADIENT_FACTOR * rho ** (4 / 3) / abs(curvature)
        found = surface_distance(mol, P, R, direction, small)
        assert abs(found / predicted - 1) < 0.02
    results[name] = (rho, xx, zz, surface_distance(mol, P, R, across, S0),
                     surface_distance(mol, P, R, along, S0))
for k in (3, 4):
    assert abs(results["promolecule"][k] / results["Hartree-Fock"][k] - 1) < 0.10
    assert abs(results["full CI"][k] / results["Hartree-Fock"][k] - 1) < 0.05

# Promolecular curvatures from the free-atom radial density
d = 0.01
left, centre, right = density_data(
    atom, P_atom, [[R / 2 + k * d, 0, 0] for k in (-1, 0, 1)])[0]
slope, second = (right - left) / (2 * d), (right - 2 * centre + left) / d**2
assert abs(results["promolecule"][1] / (4 * slope / R) - 1) < 1e-3
assert abs(results["promolecule"][2] / (2 * second) - 1) < 1e-3
tail_reference = np.interp(R / 2, r, radial_rho)
assert abs(centre / tail_reference - 1) < 0.05

# Pauli depletion of the midpoint for frozen, antisymmetrized atomic orbitals
frozen = block_diag(ground[:, None], ground[:, None])
metric = frozen.T @ pair["S"] @ frozen
P_frozen = frozen @ np.linalg.inv(metric) @ frozen.T
overlap = abs(metric[0, 1])
depletion = (density_data(mol, P_frozen, [[0, 0, R / 2]])[0][0]
             / results["promolecule"][0])
assert abs(depletion - 1 / (1 + overlap)) < 1e-8

print(f"core width b = {CORE_WIDTH:.1f} bohr; surface value s0 = {S0:.1f}")
print(f"basis functions per atom = {atom.nao}")
print(f"atom energy, Gaussian basis = {levels[0]:.5f} hartree")
print(f"atom energy, radial grid    = {radial_E[0]:.5f} hartree")
print(f"C6 from atomic spectrum     = {C6:.2f} hartree bohr^6")
print(f"C6 from pair correlation    = {C6_pair:.2f} hartree bohr^6")
print("Interaction energies in microhartree; CI density and disc radius:")
print("R/bohr      HF        corr        CI    rho_mid/bohr^-3 radius/bohr")
for distance, p in zip(distances, pairs):
    print(f"{distance:5.1f} {1e6*p['hf']:10.2f} {1e6*p['corr']:10.2f} "
          f"{1e6*p['ci']:10.2f}   {p['rho_mid']:.3e}     {p['radius']:.3f}")
print(f"lowest sampled CI energy at R = {R:.1f} bohr")
print("Midpoint densities (bohr^-3) and curvatures (bohr^-5) at this R:")
for name, q in results.items():
    print(f"{name:13s} rho={q[0]:.4e} lam_perp={q[1]:.4e} lam_z={q[2]:.4e}")
print("Surface s = s0 at this R (bohr):")
for name, q in results.items():
    print(f"{name:13s} radius={q[3]:.4f} half-thickness={q[4]:.4f}")
print(f"free-atom density at R/2, basis = {centre:.4e} bohr^-3")
print(f"free-atom density at R/2, grid  = {tail_reference:.4e} bohr^-3")
print(f"atomic orbital overlap S = {overlap:.5f}")
print(f"frozen-orbital midpoint density ratio = {depletion:.5f}")
to_meV = 1e3 * physical_constants["Hartree energy in eV"][0]
print(f"CI interaction at this R = {pair['ci']*to_meV:.4f} meV")
print("PASS")
```

Running it gives:

```
core width b = 1.0 bohr; surface value s0 = 0.5
basis functions per atom = 21
atom energy, Gaussian basis = -0.33114 hartree
atom energy, radial grid    = -0.33114 hartree
C6 from atomic spectrum     = 58.03 hartree bohr^6
C6 from pair correlation    = 58.02 hartree bohr^6
Interaction energies in microhartree; CI density and disc radius:
R/bohr      HF        corr        CI    rho_mid/bohr^-3 radius/bohr
  6.0    2565.04    -868.40    1696.65   3.548e-03     0.910
  7.0     820.77    -466.50     354.27   1.755e-03     0.841
  8.0     247.44    -243.08       4.37   8.479e-04     0.758
  9.0      70.84    -127.33     -56.49   4.037e-04     0.667
 10.0      19.42     -68.47     -49.05   1.900e-04     0.576
 11.0       5.13     -38.18     -33.05   8.868e-05     0.491
 12.0       1.32     -22.20     -20.88   4.117e-05     0.414
 13.0       0.33     -13.46     -13.13   1.904e-05     0.346
lowest sampled CI energy at R = 9.0 bohr
Midpoint densities (bohr^-3) and curvatures (bohr^-5) at this R:
promolecule   rho=4.0616e-04 lam_perp=-1.3617e-04 lam_z=9.1055e-04
Hartree-Fock  rho=3.9818e-04 lam_perp=-1.3448e-04 lam_z=9.1067e-04
full CI       rho=4.0374e-04 lam_perp=-1.3634e-04 lam_z=9.1404e-04
Surface s = s0 at this R (bohr):
promolecule   radius=0.6731 half-thickness=0.1035
Hartree-Fock  radius=0.6639 half-thickness=0.1007
full CI       radius=0.6670 half-thickness=0.1022
free-atom density at R/2, basis = 2.0308e-04 bohr^-3
free-atom density at R/2, grid  = 2.0303e-04 bohr^-3
atomic orbital overlap S = 0.03156
frozen-orbital midpoint density ratio = 0.96941
CI interaction at this R = -1.5372 meV
PASS
```
